\section*{Can three bit-line voltages reveal the leakage parameters of a memory column?}

\subsection*{Question}

I am modelling one column of an embedded floating-gate memory with 128 rows. Its bit line is fed by a supply with an open-circuit voltage of 4 V and an unknown series resistance $R$. When one cell is to be programmed, the other 127 cells have grounded word lines, but the bit line couples to their floating gates and turns them on slightly. Their leakage pulls the bit line down.

To find the parameters, I park the selected row at a word-line voltage negative enough for its current to count as zero. I can park more rows in the same way, and I can insert a known resistor $X$ between supply and bit line. The readings, made up for this exercise and rounded to 1 mV, are:

\begin{center}
\begin{tabular}{cccc}
Reading & Leaking cells & Added resistance (k$\Omega$) & Bit-line voltage (V)\\
\hline
1 & 127 & 0 & 3.402\\
2 & 63 & 0 & 3.567\\
3 & 127 & 20 & 3.218
\end{tabular}
\end{center}

Each voltage has an independent standard error of 1 mV, rounding included. A dummy cell with a contacted floating gate and the same channel gives a subthreshold swing of 100 mV per decade of current, with a standard error of 2 mV per decade. This value is made up too.

Can I get the drain coupling, the leakage prefactor and the supply resistance from these data? And if the errors turn out large, can I still predict the bit-line voltage while the selected cell draws its programming current?

\subsection*{Answer}

Yes to both. The three voltages fix three combinations of parameters, and the dummy cell separates the remaining pair. The errors of the inferred parameters are strongly correlated, so they have to be carried into the prediction together.

\paragraph{The model.} Take the leaking cells as identical, with source, body and word line at 0 V. The bit line at voltage $V$ raises each floating gate by $aV$, where $a$ is the drain coupling. Let $v$ be the floating-gate voltage that changes the subthreshold current by a factor $e$. I assume that the drain voltage acts on the current through this coupling alone. Then $N$ cells draw
\begin{equation}
I = N I_0 e^{kV}, \qquad k=\frac{a}{v}.
\end{equation}
The prefactor $I_0$ absorbs the stored charge, which stays fixed during the readings. With total series resistance $R_{\rm t}$, the drop $u=V_S-V$ obeys
\begin{equation}
u = R_{\rm t} N I_0 e^{k(V_S-u)} .
\label{drop}
\end{equation}
Multiply by $k e^{ku}$:
\begin{equation}
(ku)\,e^{ku} = kR_{\rm t}NI_0e^{kV_S}.
\end{equation}
The left side rises steadily from zero for $u\ge 0$, so there is one solution, on the principal branch of the Lambert function $W$, defined by $W(z)e^{W(z)}=z$:
\begin{equation}
V = V_S-\frac{1}{k}\,W\!\left(kR_{\rm t}NI_0e^{kV_S}\right).
\label{lambert}
\end{equation}
Here $a$ and $v$ enter through their ratio. Scaling both by the same factor leaves every bit-line voltage unchanged, which is why the dummy cell is needed. Likewise, readings 1 and 2 contain $R$ and $I_0$ as the product $RI_0$, and the known resistor in reading 3 splits that product.

\paragraph{Inverting the readings.} You don't need the Lambert function to go backwards. The drops $u_i=V_S-V_i$ are known, so equation \eqref{drop} can be used directly. Write $N_1=127$ and $N_2=63$. Dividing reading 2 by reading 1 removes $RI_0$:
\begin{equation}
\frac{u_2}{u_1}=\frac{N_2}{N_1}e^{k(V_2-V_1)}
\quad\Rightarrow\quad
k=\frac{1}{V_2-V_1}\ln\frac{N_1u_2}{N_2u_1}.
\label{k}
\end{equation}
The information sits in the feedback. Reading 1 has 2.02 times as many leaking cells as reading 2, but its drop is 1.38 times as large, because the lower bit line weakens the leakage of each cell. The mismatch between these two ratios measures $k$.

Next divide reading 3 by reading 1:
\begin{equation}
\rho\equiv\frac{u_3}{u_1}e^{k(V_1-V_3)}=1+\frac{X}{R}
\quad\Rightarrow\quad
R=\frac{X}{\rho-1}.
\end{equation}
Reading 1 then gives the prefactor, and the dummy cell's swing $S$ gives $v$ and the coupling:
\begin{equation}
I_0=\frac{u_1e^{-kV_1}}{RN_1},\qquad
v=\frac{S}{\ln 10},\qquad a=kv .
\end{equation}

With your data, $k=2.29\ \mathrm{V^{-1}}$ and $\rho=1.99$. Hence $R=20.1\ \mathrm{k}\Omega$, $I_0=96$ pA, $v=43.4$ mV and $a=0.100$. Put back into equation \eqref{lambert}, these values reproduce all three voltages.

\paragraph{Carrying the errors through.} Let $\delta_i$ be the error of reading $i$, and let $\delta k$, $\delta\ln R$ and $\delta\ln I_0$ be the resulting first-order errors. Hold $V_S$, $X$ and the cell counts fixed for now. Taking the logarithm of equation \eqref{drop} and varying it gives, for each reading,
\begin{equation}
V_i\,\delta k+\frac{R}{R+X_i}\,\delta\ln R+\delta\ln I_0=-h_i,
\qquad h_i=g_i\delta_i,\qquad g_i=\frac{1}{u_i}+k,
\label{linear}
\end{equation}
where $X_1=X_2=0$ and $X_3=X$. The two parts of $g_i$ have separate origins: a voltage error changes the inferred drop, and it also changes the exponential.

Set $\Delta=V_2-V_1$, $\Gamma=V_1-V_3$ and $q=1+R/X$. Subtracting the equations in pairs gives
\begin{align}
\delta k&=\frac{h_1-h_2}{\Delta},\\
\delta\ln R&=-q\left(h_1-h_3+\Gamma\,\delta k\right),\\
\delta\ln I_0&=-h_1-V_1\,\delta k-\delta\ln R .
\end{align}
A reading that is 1 mV too high therefore shifts the parameters by these percentages:

\begin{center}
\begin{tabular}{cccc}
Reading & Shift of $k$ (\%) & Shift of $R$ (\%) & Shift of $I_0$ (\%)\\
\hline
1 & $1.0$ & $-1.7$ & $-6.9$\\
2 & $-1.2$ & $1.0$ & $8.5$\\
3 & $0$ & $0.72$ & $-0.72$
\end{tabular}
\end{center}

The reading errors are independent, so the entries of each column add in quadrature. For $k$, with $\sigma$ the standard error of one reading, this reads
\begin{equation}
\sigma_k=\frac{\sigma}{\Delta}\sqrt{g_1^2+g_2^2}.
\end{equation}
The dummy cell is an independent measurement, so for the coupling
\begin{equation}
\left(\frac{\sigma_a}{a}\right)^2=
\left(\frac{\sigma_k}{k}\right)^2+\left(\frac{\sigma_S}{S}\right)^2 .
\end{equation}
The results, with one standard error, are
\begin{align*}
k&=2.29\pm 0.04\ \mathrm{V^{-1}},\\
R&=20.1\pm 0.4\ \mathrm{k}\Omega,\\
I_0&=96\pm 11\ \mathrm{pA},\\
a&=0.100\pm 0.003.
\end{align*}

The prefactor has the largest relative error of the four. It is the current extrapolated to zero bit-line voltage, while the lowest reading lies at 3.218 V. An error in the slope $k$ is multiplied by that lever arm, as the term $V_1\,\delta k$ shows. The same term ties the two errors together: the correlation coefficient of $k$ and $\ln I_0$ is $-0.997$.

\paragraph{Two further errors to check.} Suppose the value used for $V_S$ is too high by $\delta_S$. All three drops shift together, and equation \eqref{linear} holds with
\begin{equation}
h_i=g_i\delta_i-\frac{\delta_S}{u_i}.
\end{equation}
For $\delta_S=1$ mV, $k$ shifts by $0.0039\ \mathrm{V^{-1}}$. This is smaller than $\sigma_k$.

Cell mismatch also shifts $k$. Let the 63 cells of reading 2 have a mean prefactor larger by a small fraction $\epsilon$ than the mean of all 127. The analysis attributes the additional current to the exponential, which replaces $h_2$ by $h_2-\epsilon$ and raises $k$ by $\epsilon/\Delta$. A mismatch of 0.46\% does as much damage as an error of 1 mV in reading 2. The quoted errors therefore rest on the premise of identical cells.

\paragraph{Predicting the voltage during programming.} Remove $X$, and let the selected cell draw a constant current $I_P$, for which I assume 10 $\mu$A. The other 127 cells leak as before. The bit-line voltage $V_P$ then satisfies
\begin{equation}
V_P=V_S-RI_P-U,\qquad U=RN_1I_0e^{kV_P}.
\end{equation}
This is the earlier problem with $V_S$ replaced by $V_S-RI_P$, so
\begin{equation}
V_P=V_S-RI_P-\frac{1}{k}
W\!\left(kRN_1I_0e^{k(V_S-RI_P)}\right).
\end{equation}
The result is $V_P=3.31$ V. The programming current accounts for 0.201 V of the drop and the leakage for $U=0.487$ V. The leakage part is smaller than the 0.598 V of reading 1, since the programming current has lowered the bit line.

For the error, vary the equation for $V_P$ and use reading 1 in equation \eqref{linear} to eliminate $\delta\ln I_0$:
\begin{equation}
(1+kU)\,\delta V_P=-RI_P\,\delta\ln R+U h_1+U(V_1-V_P)\,\delta k .
\end{equation}
The long lever arm has gone. The slope error is now multiplied by $V_1-V_P=0.090$ V, the short distance from a voltage that you measured. Insert the expressions for $\delta\ln R$ and $\delta k$, collect the coefficients of $\delta_1$, $\delta_2$ and $\delta_3$, and add those contributions in quadrature. This gives
\begin{equation}
V_P=3.312\pm 0.003\ \mathrm{V}.
\end{equation}
If you treated the errors of $k$, $R$ and $I_0$ as independent, you would get a standard error of 38 mV instead of 3.5 mV. So keep the three reading errors as the basic quantities, or pass on the full covariance matrix with the parameters. Within this model, your data determine the programming voltage far more tightly than the separate error bars suggest.